\section*{Photoelectron Film Thickness with the Jablonski–Powell Attenuation Length}

\section*{Problem}

A uniform film of thickness $t$ covers a thick substrate. X-rays eject photoelectrons from the substrate, and the film weakens their peak. In the film the inelastic mean free path is $\lambda=3$ nm and the transport mean free path is $\lambda_{\rm tr}=12$ nm. The Jablonski--Powell relation gives an effective attenuation length
\begin{equation}
L=\lambda(1-0.735\,\omega),\qquad
\omega=\frac{\lambda}{\lambda+\lambda_{\rm tr}} .
\label{jp}
\end{equation}
The number 0.735 is a coefficient fitted to computed attenuation lengths for emission not far from the surface normal.

Let $\alpha$ be the emission angle from the normal, $\mu=\cos\alpha$, and $S(t)$ the substrate signal under the film. The practical attenuation length is defined by
\begin{equation}
L(t)=\frac{t}{\mu\ln[S(0)/S(t)]} .
\label{def}
\end{equation}

\begin{enumerate}
\item Evaluate $L$ from (\ref{jp}). At normal emission the peak falls to 30\,\% of its bare value. Find $t$, and compare it with the result of ignoring elastic scattering.
\item Set up an equation for the escape of electrons that may scatter elastically many times. To first order in $\omega$, find the mean escape depth divided by $\mu$. How does its coefficient compare with 0.735?
\item Find $L(t)$ for $t\to0$ at any $\omega<1$.
\item Over what range of thickness can one number $L$ serve?
\end{enumerate}

Assume that film and substrate are amorphous and scatter alike, that photoemission is isotropic, and that an inelastic collision removes the electron from the peak. Use the transport approximation: real elastic scattering is replaced by isotropic scattering with mean free path $\lambda_{\rm tr}$.

\section*{Hints}

\begin{enumerate}
\item Solve (\ref{def}) for $t$.
\item After an isotropic elastic collision, an electron is equivalent to one newly emitted at that depth. Measure depth in total mean free paths. The functions
\[
E_n(x)=\int_0^1 s^{\,n-2}e^{-x/s}\,ds,\qquad E_n'=-E_{n-1},\qquad E_n(0)=\frac1{n-1}\ \ (n\ge2)
\]
will appear.
\item Differentiate the equation of part 2 with respect to depth. The derivative obeys the same equation with a different source.
\item Compare the thin-film limit with values at finite thickness.
\end{enumerate}

\section*{Solution}

\subsection*{1. The numbers}

The albedo $\omega$ is the fraction of collisions that are elastic in the transport approximation:
\[
\omega=\frac{3}{3+12}=0.2,\qquad
L=3\,(1-0.735\times0.2)\ \mathrm{nm}=3\times0.853\ \mathrm{nm}=2.559\ \mathrm{nm}.
\]
With $\mu=1$ and $S(t)/S(0)=0.30$,
\[
t=L\ln\frac1{0.30}=2.559\times1.2040\ \mathrm{nm}=3.08\ \mathrm{nm}=3.08\times10^{-9}\ \mathrm{m}.
\]
Straight-line escape would put $\lambda$ in place of $L$ and give $3\times1.2040=3.61$ nm, which is 17\,\% more than the value found with $L$. Elastic scattering lengthens the paths through the film, so a thinner film produces the same loss of signal.

\subsection*{2. Where the coefficient comes from}

Collision rates per unit length add, so the total mean free path $\lambda_t$ obeys
\[
\frac1{\lambda_t}=\frac1\lambda+\frac1{\lambda_{\rm tr}}
\quad\Rightarrow\quad
\lambda_t=\frac{\lambda\lambda_{\rm tr}}{\lambda+\lambda_{\rm tr}}=\lambda(1-\omega).
\]
Let $\tau=z/\lambda_t$ be the reduced depth. Let $\phi(\tau;\mu)$ be the signal in direction $\mu$ from an isotropic emitter at $\tau$, relative to the same emitter without any attenuation. Electrons that never collide contribute $e^{-\tau/\mu}$.

For the others, consider the first collision, in a layer $d\tau'$ at distance $\Delta=|\tau-\tau'|$. A fraction $dx/2$ of the electrons sets out toward that layer with direction cosine of magnitude between $x$ and $x+dx$. They reach it with probability $e^{-\Delta/x}$ and cross it along a path $d\tau'/x$. The collision probability is therefore
\[
\frac{d\tau'}2\int_0^1\frac{dx}{x}\,e^{-\Delta/x}=\frac12E_1(\Delta)\,d\tau' .
\]
The collision is elastic with probability $\omega$, and the electron then counts as a new emitter at $\tau'$. Hence
\begin{equation}
\phi(\tau;\mu)=e^{-\tau/\mu}+\frac\omega2\int_0^\infty E_1(|\tau-\tau'|)\,\phi(\tau';\mu)\,d\tau' .
\label{int}
\end{equation}

Define $M_0=\int_0^\infty\phi\,d\tau$ and $M_1=\int_0^\infty\tau\phi\,d\tau$. The mean escape depth is $\lambda_tM_1/M_0$. For a purely exponential $\phi=e^{-z/(\mu L)}$ it equals $\mu L$, so dividing by $\mu$ gives a natural attenuation length.

Two integrals over $\tau$ are needed. The first is
\[
\int_0^\infty E_1(|\tau-\tau'|)d\tau=\int_0^{\tau'}E_1(v)dv+\int_0^\infty E_1(v)dv=2-E_2(\tau').
\]
In the second, put $\tau=\tau'+v$. The parts odd in $v$ cancel between $-\tau'$ and $\tau'$, leaving
\begin{align*}
\int_0^\infty\tau E_1(|\tau-\tau'|)d\tau
&=\tau'[2-E_2(\tau')]+\int_{\tau'}^\infty vE_1(v)\,dv\\
&=\tau'[2-E_2(\tau')]+\tau'E_2(\tau')+E_3(\tau')=2\tau'+E_3(\tau'),
\end{align*}
where the last integral was done by parts.

To first order in $\omega$, $\phi$ under the integral in (\ref{int}) may be replaced by $e^{-\tau'/\mu}$. With $A_n=\int_0^\infty E_n(\tau)e^{-\tau/\mu}d\tau$,
\[
M_0=\mu+\frac\omega2(2\mu-A_2),\qquad
M_1=\mu^2+\frac\omega2(2\mu^2+A_3).
\]
Expanding the quotient to the same order gives
\[
\frac{M_1}{M_0}=\mu+\frac\omega2\left[\frac{2\mu^2+A_3}{\mu}-(2\mu-A_2)\right]
=\mu+\frac\omega2\left[\frac{A_3}{\mu}+A_2\right].
\]
Integration by parts gives $A_3=\mu E_3(0)-\mu A_2=\mu/2-\mu A_2$. The bracket is therefore $1/2$, and $M_1/M_0=\mu+\omega/4$. Finally,
\begin{equation}
\frac{\lambda_t}{\mu}\frac{M_1}{M_0}
=\lambda(1-\omega)\left(1+\frac{\omega}{4\mu}\right)
=\lambda\left[1-\left(1-\frac1{4\mu}\right)\omega\right]+O(\omega^2).
\label{first}
\end{equation}

The term $-\omega$ comes from electrons knocked off the direct path. The term $+\omega/(4\mu)$ comes from electrons scattered into the detected direction, which raise the mean depth. At normal emission the coefficient is $3/4$, close to the fitted 0.735. For $\omega=0.2$ this gives $3(1-0.15)=2.55$ nm, and the numerical solution of (\ref{int}), with all orders of scattering, gives 2.543 nm.

\subsection*{3. The thin-film limit}

The substrate signal is proportional to $S(t)=\int_{t/\lambda_t}^\infty\phi\,d\tau$. For small $t$,
\[
\ln\frac{S(0)}{S(t)}\simeq\frac{t}{\lambda_t}\frac{\phi(0;\mu)}{M_0(\mu)}
\quad\Rightarrow\quad
L(0)=\frac{\lambda_tM_0(\mu)}{\mu\,\phi(0;\mu)} .
\]
To find this ratio, write the integral in (\ref{int}) with $v=\tau-\tau'$, so that $v$ runs up to $\tau$, and differentiate:
\[
\phi'(\tau;\mu)=-\frac{e^{-\tau/\mu}}\mu+\frac\omega2\phi(0;\mu)E_1(\tau)
+\frac\omega2\int_0^\infty E_1(|\tau-\tau'|)\phi'(\tau';\mu)d\tau' .
\]
This is (\ref{int}) with a new source, since $E_1(\tau)=\int_0^1e^{-\tau/x}dx/x$ is a sum of exponentials. The equation is linear, and its integrable solution is unique: the difference $f$ of two solutions would satisfy $\int|f|\,d\tau\le\omega\int|f|\,d\tau$ with $\omega<1$. Each source $e^{-\tau/x}$ therefore produces $\phi(\tau;x)$, and
\[
\phi'(\tau;\mu)=-\frac{\phi(\tau;\mu)}\mu+\frac\omega2\phi(0;\mu)\int_0^1\frac{dx}x\phi(\tau;x).
\]
Integrating over all depths gives $-\phi(0;\mu)$ on the left, so
\[
M_0(\mu)=\mu\,C\,\phi(0;\mu),\qquad C=1+\frac\omega2\int_0^1\frac{dx}xM_0(x),
\]
with $C$ independent of angle.

To find $C$, let $u(\tau)$ be the bounded solution of (\ref{int}) with source 1. Write $K$ for the integral operator including $\omega/2$. Because $K$ is symmetric,
\[
M_0(\mu)=\int_0^\infty\phi\,(u-Ku)\,d\tau=\int_0^\infty u\,(\phi-K\phi)\,d\tau=\int_0^\infty u\,e^{-\tau/\mu}d\tau .
\]
Evaluating the equation for $u$ at the surface then gives
\[
u(0)=1+\frac\omega2\int_0^\infty E_1(\tau)u(\tau)d\tau
=1+\frac\omega2\int_0^1\frac{dx}xM_0(x)=C .
\]
The constant source has zero derivative, so the argument used for $\phi'$ gives $u'=\frac\omega2u(0)\int_0^1\phi(\tau;x)\,dx/x$. Integrating over depth, $u(\infty)-u(0)=u(0)(C-1)$, or $u(\infty)=u(0)C=C^2$. Far from the surface $u=1+\omega u$, so $u(\infty)=1/(1-\omega)$. Thus $C=1/\sqrt{1-\omega}$ and
\begin{equation}
L(0)=\lambda_tC=\lambda\sqrt{1-\omega}
\label{thin}
\end{equation}
at every emission angle $0\le\alpha<90^\circ$ within this model. Here $L(0)=3\sqrt{0.8}=2.683$ nm. For small $\omega$ it is $\lambda(1-\omega/2)$, so the thin-film coefficient is $1/2$ and not $3/4$.

\subsection*{4. How far one number serves}

Solving (\ref{int}) numerically at normal emission gives:
\begin{center}
\begin{tabular}{lccccc}
$t$ (nm) & 1 & 2 & 3 & 4 & 6\\
$L(t)$ (nm) & 2.606 & 2.576 & 2.556 & 2.542 & 2.522
\end{tabular}
\end{center}
The value 2.559 nm lies within 2\,\% of all five entries and nearly coincides with the one at 3 nm. In this isotropic-scattering model it stays within 2\,\% of $L(t)$ from about 0.9 to 8 nm. For the film of part 1 the full solution gives $t=3.08$ nm, the same as (\ref{jp}) to this precision. A Monte Carlo calculation of trajectories in the same model gives $L=2.557\pm0.001$ nm (standard error) for the 3 nm film, which supports the integral equation.

The coefficient $(1-L/\lambda)/\omega$ implied by the table rises from 0.66 at 1 nm to 0.80 at 6 nm. A fitted constant thus depends on the thicknesses included. A least-squares fit for $0.05\le\omega\le0.40$ and $0.2\lambda\le t\le2\lambda$ at normal emission gives 0.753. Using it instead of 0.735 would lower $L$ here by 0.01 nm.

\subsection*{The model beside a real measurement}

The chosen lengths are round illustrative values, not data for a particular oxide. An inelastic mean free path of 3 nm is typical of a light oxide film measured with Al K$\alpha$ radiation and electrons of about 1.4 keV. The transport mean free path of 12 nm is on the short side: an estimate with screened free-atom potentials gives about 17 to 30 nm, and $\omega\approx0.12$ to 0.16, for SiO$_2$, Al$_2$O$_3$ and MgO. Real elastic scattering is peaked forward, contrary to the transport approximation. Screened Rutherford scattering with an elastic mean free path of 2 nm and the same $\lambda_{\rm tr}$ lowers $L$ by 1.8\,\%, to 2.51 nm, for a 3 nm film at normal emission. With isotropic scattering retained, a photoemission asymmetry parameter of 1 and X-rays at $90^\circ$ to the detected electrons lower it by 0.8\,\%; with the screened Rutherford law the same asymmetry lowers it by a further 3\,\%. At normal emission this geometry is the limit of X-rays parallel to the surface. The correction changes sign at the magic angle of $54.7^\circ$: with X-rays at $45^\circ$ it raises $L$ by 0.6\,\% for isotropic and 2\,\% for screened Rutherford scattering. Raising the substrate albedo alone to 0.3 changes it by less than 0.1\,\% with isotropic scattering, and lowers it by about 0.3\,\% with the screened Rutherford law at the same ratio of elastic to transport mean free path. Surface excitations, roughness and crystalline diffraction are not included in these estimates. The numerical output following this text lists the 1.8\,\% and 0.8\,\% changes and the isotropic substrate-albedo value for the 3 nm film.

Forward-peaked scattering also narrows the range found in part 4. At normal emission the screened Rutherford law above gives $L=2.69$ nm for a 1 nm film and 2.37 nm for a 6 nm film, so 2.559 nm is 5\,\% low for the first and 8\,\% high for the second. It remains within 2\,\% at 2 and 3 nm, but not at 1 or 4 nm.

\section*{Variation 1: oblique emission}

\textit{The signal ratio is again 0.30, but $\alpha=60^\circ$. Find $t$ and judge the formula.}

With $\mu=0.5$, equation (\ref{jp}) gives $t=2.559\times0.5\times1.2040=1.54$ nm. The transport solution has $L=2.653$ nm and gives $t=1.60$ nm, so the formula is 3.5\,\% low relative to that solution. At the same signal ratio it is 1.7\,\% low at $45^\circ$ and 6.9\,\% low at $75^\circ$, where $L=2.749$ nm.

Equation (\ref{first}) shows the same trend: its coefficient falls from 0.75 at normal emission to 0.50 at $60^\circ$, because scattering into a grazing direction favours electrons from depths that direct escape hardly reaches. Equation (\ref{first}) refers to the mean escape depth, so it gives the direction of the change but not its size: the coefficient implied by the practical length at this signal ratio is 0.58 at $60^\circ$ and 0.42 at $75^\circ$. The value at $75^\circ$ even exceeds the thin-film limit of 2.683 nm, whereas at normal emission the tabulated values lie below it.

These deviations belong to isotropic scattering. With the screened Rutherford law used above and the same signal ratio, the formula is instead about 2\,\% high at $45^\circ$ and $60^\circ$, and 2\,\% low at $75^\circ$. The transport solution therefore does not by itself give the error of the formula for a real film at oblique emission.

Refraction at the surface also matters away from the normal. For 1400 eV electrons and an inner potential of 15 eV, the corrected internal angle raises the inferred thickness by about 0.5\,\% at $45^\circ$, 1.6\,\% at $60^\circ$ and 7\,\% at $75^\circ$.

\section*{Variation 2: an error in the inelastic mean free path}

\textit{Suppose $\lambda$ is really 10\,\% larger, with $\lambda_{\rm tr}$ fixed. How much does $t$ change?}

Now $\omega=3.3/15.3=0.2157$, and
\[
L=3.3\,(1-0.735\times0.2157)\ \mathrm{nm}=2.777\ \mathrm{nm}.
\]
This is 8.5\,\% more than before. At a fixed signal ratio $t$ is proportional to $L$, so the thickness rises from 3.08 to 3.34 nm. The change is less than 10\,\% because a larger $\lambda$ also raises $\omega$: electrons that survive longer have more chance to scatter elastically. For this example at normal emission, a 10\,\% error in $\lambda$ outweighs each of the model corrections estimated above.

\section*{Values computed for the example and the checks}
\begin{verbatim}
inelastic mean free path = 3.0 nm
transport mean free path = 12.0 nm
albedo omega = 0.2000 (dimensionless)
total mean free path lam_t = 2.400 nm
EAL from linear formula = 2.559 nm = 2.559e-09 m
EAL / inelastic mean free path = 0.8530
first-order coefficient, mu=1.0000: numerical 0.7505, derived 0.7500
first-order coefficient, mu=0.7071: numerical 0.6472, derived 0.6464
mean-escape-depth EAL, normal = 2.543 nm
thin-film EAL: numerical 2.6833 nm, lam*sqrt(1-omega) 2.6833 nm
transport EAL at film 1 nm = 2.606 nm, formula off by -1.8 %
transport EAL at film 2 nm = 2.576 nm, formula off by -0.6 %
transport EAL at film 3 nm = 2.556 nm, formula off by +0.1 %
transport EAL at film 4 nm = 2.542 nm, formula off by +0.7 %
transport EAL at film 6 nm = 2.522 nm, formula off by +1.4 %
fitted coefficient c = 0.753 (omega 0.05-0.40, film 0.2-2.0 lam, normal)
Monte Carlo EAL, isotropic scattering, 3 nm film = 2.5573 +- 0.0013 nm
integral-equation EAL, 3 nm film = 2.5562 nm
substrate signal ratio = 0.30, ln(1/ratio) = 1.2040
thickness from formula EAL = 3.081 nm = 3.081e-09 m
thickness with lam alone = 3.612 nm (+17.2 % from formula)
thickness from transport solution = 3.076 nm
Neglected effects:
elastic mean free path = 2.0 nm, screening eta = 0.0324
EAL, forward-peaked scattering = 2.510 +- 0.001 nm (-1.8 % from transport)
EAL, beta=1, X-rays at 90 deg, isotropic scattering = 2.536 nm (-0.8 %)
EAL, substrate albedo 0.3 = 2.557 nm (+0.0 %)
transport EAL at 45 deg, same signal ratio = 2.602 nm (formula off by -1.7 %)
transport EAL at 60 deg, same signal ratio = 2.653 nm (formula off by -3.5 %)
transport EAL at 75 deg, same signal ratio = 2.749 nm (formula off by -6.9 %)
EAL if lam is 10 % larger = 2.777 nm (+8.5 %)
refraction at 45 deg, 1400 eV, inner potential 15 eV: thickness +0.53 %
\end{verbatim}
